# Asymmetric photoluminescence line of silicon crystallites with Gaussian diameters: a program that tests the result

```python
"""Photoluminescence line shape of crystallites with Gaussian diameters.

Result under test: diameters d > 0 with density exp(-(d-d0)^2/(2 sd^2)),
emission strength d^p, photon energy E = GAP + C/d^n.  With x = E - GAP and
d(x) = (C/x)^(1/n), the spectrum per unit energy is
  S(E) = d^(p+1) exp(-(d-d0)^2/(2 sd^2)) / (sqrt(2 pi) sd Z n x),
its only maximum lies at d = (d0 + sqrt(d0^2 + 4 (p+1+n) sd^2))/2, and
(blue - red)/(blue + red) half-widths -> (n+1) sqrt(2 ln 2) (sd/d0)/2.
Lengths are in nm and energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for red-emitting porous silicon at room temperature
GAP, C, N_EXP, D0, SD, P_WT = 1.12, 3.7, 1.4, 3.5, 0.5, 3
HC = const.h * const.c / const.e * 1e9          # eV nm
ROOT = np.sqrt(2 * np.log(2))


def log_shape(energy, p=P_WT, n=N_EXP, sd=SD):
    """Logarithm of the derived line shape, without its constant norm."""
    x = energy - GAP
    d = (C / x) ** (1 / n)
    return (p + 1) * np.log(d) - np.log(n * x) - (d - D0) ** 2 / (2 * sd**2)


Z_NORM = D0**3 + 3 * D0 * SD**2                 # mean of d^3


def spectrum(energy):
    """Normalised line shape of the example, per eV."""
    return np.exp(log_shape(energy)) / (np.sqrt(2 * np.pi) * SD * Z_NORM)


def peak_diameter(p=P_WT, n=N_EXP, sd=SD):
    return (D0 + np.sqrt(D0**2 + 4 * (p + 1 + n) * sd**2)) / 2


def peak_energy(p=P_WT, n=N_EXP, sd=SD):
    return GAP + C / peak_diameter(p, n, sd) ** n


def find_max(log_f, low, high):
    res = minimize_scalar(lambda e: -log_f(e), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-11})
    return res.x


def half_points(log_f, top, low, high):
    def level(e):
        return log_f(e) - log_f(top) + np.log(2)
    return (brentq(level, low, top, xtol=1e-14),
            brentq(level, top, high, xtol=1e-14))


def width_and_asymmetry(p, n, sd):
    top = peak_energy(p, n, sd)
    xp = top - GAP
    red, blue = half_points(lambda e: log_shape(e, p, n, sd), top,
                            GAP + 0.05 * xp, GAP + 5 * xp)
    return blue - red, (blue + red - 2 * top) / (blue - red)


# --- Line shape against direct sorting of the emission of many diameters
count = 2_000_000
step = 10.0 / count
diam = (np.arange(count) + 0.5) * step
emission = diam**P_WT * np.exp(-(diam - D0) ** 2 / (2 * SD**2))
emission /= emission.sum()
photon = GAP + C / diam**N_EXP
edges = np.linspace(1.30, 2.50, 41)
sorted_share, _ = np.histogram(photon, bins=edges, weights=emission)
formula_share = np.array([quad(spectrum, a, b)[0]
                          for a, b in zip(edges[:-1], edges[1:])])
bin_error = np.max(np.abs(sorted_share - formula_share))
assert bin_error < 1e-5      # one grid diameter at a bin edge carries ~4e-6

# Same check per unit wavelength, where the factor E^2/(hc) enters
lam = HC / photon
lam_edges = np.linspace(600, 900, 16)
lam_sorted, _ = np.histogram(lam, bins=lam_edges, weights=emission)
lam_formula = np.array([
    quad(lambda w: spectrum(HC / w) * (HC / w) ** 2 / HC, a, b)[0]
    for a, b in zip(lam_edges[:-1], lam_edges[1:])])
assert np.max(np.abs(lam_sorted - lam_formula)) < 1e-5

# --- Closed-form maximum against numerical search; only one maximum
for p, n, sd in [(3, 1.4, 0.5), (0, 1.4, 0.5), (2, 2.0, 0.9), (3, 1.0, 0.2)]:
    x0 = C / D0**n
    found = find_max(lambda e: log_shape(e, p, n, sd),
                     GAP + 0.2 * x0, GAP + 2 * x0)
    assert abs(found - peak_energy(p, n, sd)) < 1e-6
    scan = log_shape(GAP + np.geomspace(0.05 * x0, 1e3 * x0, 20001), p, n, sd)
    assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1

# --- Small-spread laws for peak shift, width and asymmetry
for p, n in [(0, 1.4), (3, 1.4), (3, 2.0)]:
    x0 = C / D0**n
    s = 0.01
    found = find_max(lambda e: log_shape(e, p, n, s * D0),
                     GAP + 0.9 * x0, GAP + 1.1 * x0)
    shift = (1 - (found - GAP) / x0) / s**2
    assert abs(shift / (n * (p + 1 + n)) - 1) < 5e-3   # next term ~ s^2
    w1, a1 = width_and_asymmetry(p, n, 0.02 * D0)
    w2, a2 = width_and_asymmetry(p, n, 0.01 * D0)
    asym_law = (n + 1) * ROOT / 2
    limit = (4 * a2 / 0.01 - a1 / 0.02) / 3
    assert abs(limit / asym_law - 1) < 1e-4
    order = (a1 / 0.02 - asym_law) / (a2 / 0.01 - asym_law)
    assert 3.8 < order < 4.2                           # correction ~ s^2
    width_limit = (4 * w2 / 0.01 - w1 / 0.02) / 3
    assert abs(width_limit / (2 * ROOT * n * x0) - 1) < 1e-4


# --- High-energy tail: moment integrals over successive decades of x
def decade(k, start):
    return quad(lambda u: np.exp((k + 1) * u) * spectrum(GAP + np.exp(u)),
                np.log(start), np.log(10 * start), epsabs=0)[0]


growth = {k: decade(k, 1e9) / decade(k, 1e8) for k in (2, 3)}
for k in growth:
    assert abs(growth[k] / 10 ** (k - (P_WT + 1) / N_EXP) - 1) < 1e-3
assert growth[2] < 1 < growth[3]     # second moment finite, third infinite

# --- Worked example
x_mean_d = C / D0**N_EXP
e_mean_d = GAP + x_mean_d
d_peak, e_peak = peak_diameter(), peak_energy()
red, blue = half_points(log_shape, e_peak, GAP + 0.03, GAP + 2.5)
fwhm, asym = width_and_asymmetry(P_WT, N_EXP, SD)
mean_energy = np.sum(emission * photon)
mean_from_line = GAP + sum(
    quad(lambda x: x * spectrum(GAP + x), a, b, limit=200)[0]
    for a, b in [(0.02, 0.5), (0.5, 1.0), (1.0, 4.0)])
assert abs(mean_energy - mean_from_line) < 1e-5
assert e_peak < mean_energy
e_lam_peak = find_max(lambda e: log_shape(e) + 2 * np.log(e), 1.3, 2.3)
assert e_lam_peak > e_peak

# Control: straight-line map with the same slope at d0 and the same weight
slope = N_EXP * x_mean_d / D0


def log_linear(energy):
    d = D0 - (energy - e_mean_d) / slope
    return P_WT * np.log(d) - (d - D0) ** 2 / (2 * SD**2)


top_lin = find_max(log_linear, e_mean_d - 0.5, e_mean_d + 0.5)
red_l, blue_l = half_points(log_linear, top_lin, e_mean_d - slope * D0,
                            e_mean_d + 0.9 * slope * D0)
asym_linear = (blue_l + red_l - 2 * top_lin) / (blue_l - red_l)
assert abs(asym_linear) < 0.1 * asym

# --- Neglected: spread of emission energy at fixed diameter (rough width)
FIXED_D_FWHM = 0.12
de = 2e-4
grid = GAP - 0.5 + de * (np.arange(15000) + 0.5)
raw = np.zeros_like(grid)
raw[grid > GAP + 0.01] = spectrum(grid[grid > GAP + 0.01])
offset = de * np.arange(-1500, 1501)
kernel = np.exp(-4 * np.log(2) * (offset / FIXED_D_FWHM) ** 2)
kernel /= kernel.sum()


def grid_metrics(values):
    i = int(np.argmax(values))
    a, b, c = values[i - 1:i + 2]
    top = grid[i] + 0.5 * de * (a - c) / (a - 2 * b + c)
    half = values[i] / 2
    low = np.interp(half, values[:i + 1], grid[:i + 1])
    high = np.interp(-half, -values[i:], grid[i:])
    return top, high - low, (high + low - 2 * top) / (high - low)


plain = grid_metrics(raw)
assert np.allclose(plain, (e_peak, fwhm, asym), atol=1e-4)
broad = grid_metrics(np.convolve(raw, kernel, mode="same"))
assert broad[0] > e_peak and broad[1] > fwhm and broad[2] < asym

# --- Neglected: attraction of electron and hole in a hard-walled sphere
EPS = 11.7                                     # rough static permittivity
coul = quad(lambda r: 4 * np.sin(np.pi * r) ** 2
            * (r - np.sin(2 * np.pi * r) / (2 * np.pi)) / r, 0, 1)[0]
rr = (np.arange(1000) + 0.5) / 1000
cloud = 2 * np.sin(np.pi * rr) ** 2 / 1000
double_sum = cloud @ (1 / np.maximum.outer(rr, rr)) @ cloud
assert abs(coul - double_sum) < 1e-3
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
attraction = coul * e2 / (EPS * d_peak / 2)

# --- Neglected: valley splitting, box of equal volume stretched by 10 %
M_LONG, M_TRANS, STRETCH = 0.92, 0.19, 1.10    # rough masses, in m_e
edge = d_peak * (np.pi / 6) ** (1 / 3)
unit = const.h**2 / (8 * const.m_e * (edge * 1e-9) ** 2) / const.e
valley = unit * abs((1 / M_LONG - 1 / M_TRANS)
                    * (STRETCH ** (-4 / 3) - STRETCH ** (2 / 3)))
PHONON = 0.057                                 # rough optical phonon energy
thermal = const.k * 300 / const.e

print(f"gap Eg (rough) = {GAP:.2f} eV")
print(f"confinement constant C (rough) = {C:.1f} eV nm^n")
print(f"confinement exponent n (rough) = {N_EXP:.1f}")
print(f"mean diameter d0 = {D0:.1f} nm")
print(f"standard deviation sigma = {SD:.1f} nm")
print(f"relative spread s = {SD / D0:.4f}")
print(f"weight exponent p = {P_WT}")
print(f"m = p+1+n = {P_WT + 1 + N_EXP:.1f}")
print(f"norm Z = {Z_NORM:.3f} nm^3")
print(f"largest bin error, sorted vs formula = {bin_error:.1e}")
print(f"confinement energy at d0 = {x_mean_d:.4f} eV")
print(f"photon energy at d0 = {e_mean_d:.4f} eV")
print(f"diameter at peak = {d_peak:.4f} nm")
print(f"peak energy = {e_peak:.4f} eV")
print(f"peak shift from energy at d0 = {1e3 * (e_peak - e_mean_d):.1f} meV")
shift_law = -N_EXP * (P_WT + 1 + N_EXP) * (SD / D0) ** 2 * x_mean_d
print(f"peak shift, small-s law = {1e3 * shift_law:.1f} meV")
print(f"peak energy for p = 0 = {peak_energy(p=0):.4f} eV")
print(f"peak energy for p = 2 = {peak_energy(p=2):.4f} eV")
print(f"mean photon energy = {mean_energy:.4f} eV")
print(f"red half-maximum energy = {red:.4f} eV")
print(f"blue half-maximum energy = {blue:.4f} eV")
print(f"diameter at red half maximum = {(C/(red-GAP))**(1/N_EXP):.3f} nm")
print(f"diameter at blue half maximum = {(C/(blue-GAP))**(1/N_EXP):.3f} nm")
print(f"red half-width = {1e3 * (e_peak - red):.1f} meV")
print(f"blue half-width = {1e3 * (blue - e_peak):.1f} meV")
print(f"blue/red half-width ratio = {(blue-e_peak)/(e_peak-red):.3f}")
print(f"full width at half maximum = {1e3 * fwhm:.1f} meV")
print(f"full width, small-s law = "
      f"{2e3 * ROOT * N_EXP * x_mean_d * SD / D0:.1f} meV")
print(f"asymmetry (b-r)/(b+r) = {asym:.4f}")
print(f"asymmetry, small-s law = {(N_EXP + 1) * ROOT * SD / D0 / 2:.4f}")
print(f"asymmetry with straight-line map = {asym_linear:.4f}")
print(f"wavelength of the energy peak = {HC / e_peak:.1f} nm")
print(f"peak of per-wavelength spectrum = {HC / e_lam_peak:.1f} nm")
print(f"tail exponent 1+(p+1)/n = {1 + (P_WT + 1) / N_EXP:.3f}")
print(f"moments exist for k below (p+1)/n = {(P_WT + 1) / N_EXP:.3f}")
print(f"2nd-moment decade ratio in tail = {growth[2]:.3f}")
print(f"3rd-moment decade ratio in tail = {growth[3]:.3f}")
print(f"tail diameter scale sigma^2/d0 = {SD**2 / D0:.3f} nm")
print(f"emission share from d < 1 nm = {emission[diam < 1].sum():.1e}")
print(f"emission share from d < 3 nm = {emission[diam < 3].sum():.4f}")
print(f"fixed-diameter line width (rough) = {1e3 * FIXED_D_FWHM:.0f} meV")
print(f"broadened peak energy = {broad[0]:.4f} eV")
print(f"broadened full width = {1e3 * broad[1]:.1f} meV")
print(f"broadened asymmetry = {broad[2]:.4f}")
print(f"relative permittivity (rough) = {EPS:.1f}")
print(f"attraction coefficient = {coul:.4f}")
print(f"electron-hole attraction at peak = {1e3 * attraction:.0f} meV")
print(f"electron masses (rough) = {M_LONG:.2f}, {M_TRANS:.2f} m_e")
print(f"valley splitting, 10 % elongation = {1e3 * valley:.0f} meV")
print(f"optical phonon energy (rough) = {1e3 * PHONON:.0f} meV")
print(f"thermal energy kT at 300 K = {1e3 * thermal:.1f} meV")
print("all good")
```

Running it gives:

```
gap Eg (rough) = 1.12 eV
confinement constant C (rough) = 3.7 eV nm^n
confinement exponent n (rough) = 1.4
mean diameter d0 = 3.5 nm
standard deviation sigma = 0.5 nm
relative spread s = 0.1429
weight exponent p = 3
m = p+1+n = 5.4
norm Z = 45.500 nm^3
largest bin error, sorted vs formula = 2.6e-06
confinement energy at d0 = 0.6405 eV
photon energy at d0 = 1.7605 eV
diameter at peak = 3.8506 nm
peak energy = 1.6804 eV
peak shift from energy at d0 = -80.1 meV
peak shift, small-s law = -98.8 meV
peak energy for p = 0 = 1.7208 eV
peak energy for p = 2 = 1.6929 eV
mean photon energy = 1.7295 eV
red half-maximum energy = 1.5825 eV
blue half-maximum energy = 1.8186 eV
diameter at red half maximum = 4.416 nm
diameter at blue half maximum = 3.290 nm
red half-width = 97.8 meV
blue half-width = 138.2 meV
blue/red half-width ratio = 1.413
full width at half maximum = 236.1 meV
full width, small-s law = 301.6 meV
asymmetry (b-r)/(b+r) = 0.1710
asymmetry, small-s law = 0.2018
asymmetry with straight-line map = -0.0027
wavelength of the energy peak = 737.8 nm
peak of per-wavelength spectrum = 732.7 nm
tail exponent 1+(p+1)/n = 3.857
moments exist for k below (p+1)/n = 2.857
2nd-moment decade ratio in tail = 0.139
3rd-moment decade ratio in tail = 1.389
tail diameter scale sigma^2/d0 = 0.071 nm
emission share from d < 1 nm = 4.8e-09
emission share from d < 3 nm = 0.0729
fixed-diameter line width (rough) = 120 meV
broadened peak energy = 1.6895 eV
broadened full width = 267.1 meV
broadened asymmetry = 0.1201
relative permittivity (rough) = 11.7
attraction coefficient = 1.7861
electron-hole attraction at peak = 114 meV
electron masses (rough) = 0.92, 0.19 m_e
valley splitting, 10 % elongation = 30 meV
optical phonon energy (rough) = 57 meV
thermal energy kT at 300 K = 25.9 meV
all good
```
